# Ballistic lower bound on the contact resistivity of a degenerate semiconductor

## Problem

A metal touches a heavily doped n-type semiconductor over a large flat area. The semiconductor has one conduction-band valley with a spherical Fermi surface, two spin states per orbital, and $n=10^{20}\ \mathrm{cm^{-3}}$ electrons in the region that feeds the contact. The temperature is zero and the voltage is small.

Let the electrons that arrive at the interface from the semiconductor be filled up to one electrochemical potential, and those that arrive from the metal up to another. Call the difference $eV$, with $e>0$, and the magnitude of the current density $J$. The contact resistivity is defined here as $\rho_c=V/J$. The interface scatters elastically but is otherwise arbitrary.

(a) What is the smallest $\rho_c$ that any interface can have?
(b) Does it depend on the effective mass?
(c) Is it also the smallest value that can be extracted from resistance measurements on a long, scattering semiconductor?

## A tempting solution

The best interface lets every electron through. The voltage then exposes an energy window $eV$ at the Fermi level $E_F$, in which there are $D(E_F)\,eV$ electrons per volume, where $D$ is the density of states for both spins. Half of them move towards the metal, and they move at the Fermi velocity $v_F$. Hence

$$J=e\cdot\tfrac12 D(E_F)\,eV\cdot v_F .$$

For a parabolic band of mass $m$,

$$D(E_F)=\frac{m k_F}{\pi^2\hbar^2},\qquad v_F=\frac{\hbar k_F}{m},\qquad D(E_F)\,v_F=\frac{k_F^2}{\pi^2\hbar}.$$

With $\hbar=h/2\pi$ the conductance per area is

$$\frac JV=\frac{e^2k_F^2}{2\pi^2\hbar}=\frac{e^2k_F^2}{\pi h},\qquad \rho=\frac{\pi h}{e^2k_F^2}=\frac{h}{2e^2}\,\frac{2\pi}{k_F^2}.$$

Using $k_F=1.4360\ \mathrm{nm^{-1}}$, which is derived below, and $h/2e^2=12906\ \Omega$, this gives $3.93\times10^4\ \Omega\,\mathrm{nm^2}$. Since $1\ \mathrm{nm^2}=10^{-14}\ \mathrm{cm^2}$, the claimed minimum is $3.93\times10^{-10}\ \Omega\,\mathrm{cm^2}$.

## Where it fails

The mass has cancelled, the density of states is right, and half of the electrons do move towards the metal. The fault is the last factor. The current through the interface is carried by the velocity component normal to it, $v_z=v_F\cos\theta$, and not by the speed. Over the forward hemisphere the solid angle is uniform in $c=\cos\theta$, so

$$\langle v_z\rangle=v_F\int_0^1 c\,dc=\tfrac12 v_F .$$

The current was therefore overestimated by a factor of 2, and the resistivity underestimated by the same factor. A proposed lower bound that is too low is still a true inequality, but no interface can reach it, so it is not the minimum that was asked for.

The repaired estimate still takes for granted that no interface can do better than let every electron through while conserving its direction along the surface. Counting modes settles that point.

## Solution of (a)

**Fermi wavenumber.** Orbitals in a large periodic box have one wavevector per volume $(2\pi)^3$ of $k$-space, per unit volume of the box. With two spins and a filled sphere,

$$n=\frac{2}{(2\pi)^3}\,\frac{4\pi k_F^3}{3}=\frac{k_F^3}{3\pi^2}\quad\Rightarrow\quad k_F=(3\pi^2n)^{1/3}.$$

Since $10^{20}\ \mathrm{cm^{-3}}=0.1\ \mathrm{nm^{-3}}$, we have $3\pi^2n=2.961\ \mathrm{nm^{-3}}$ and $k_F=1.4360\ \mathrm{nm^{-1}}$.

**Modes.** Let $z$ point from the semiconductor into the metal, and let $\mathbf k_\parallel$ be the wavevector along the interface. For each $\mathbf k_\parallel$ with $|\mathbf k_\parallel|<k_F$ there is one state at the Fermi energy that moves towards the metal. It is one incident mode per spin. Values of $\mathbf k_\parallel$ have density $1/(2\pi)^2$ per unit area, so the number $M$ of modes per spin on area $A$ obeys

$$\frac MA=\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{4\pi}=0.1641\ \mathrm{nm^{-2}} .$$

**Current of one mode.** At fixed $\mathbf k_\parallel$ the states in the window carry, for both spins,

$$I_1=2e\int\frac{dk_z}{2\pi}\,v_z=2e\int\frac{dk_z}{2\pi}\,\frac1\hbar\frac{\partial E}{\partial k_z}=\frac{2e}{h}\int dE=\frac{2e^2}{h}V .$$

The velocity has cancelled against the density of states in one dimension. Every fully transmitted mode contributes the same conductance, $2e^2/h=7.748\times10^{-5}$ S, whatever its angle. A grazing electron is slow along $z$, but there are correspondingly more such states per unit energy.

**The bound.** A rough interface may scatter an incident mode $a$ into many outgoing modes. Let $T_{ba}$ be the probability that $a$ on the semiconductor side leaves as mode $b$ in the metal, and $R_{a'a}$ the probability that it returns as $a'$. Particle conservation gives, for each $a$,

$$\sum_b T_{ba}+\sum_{a'}R_{a'a}=1 .$$

Summing over the $M$ incident modes, the total transmission is

$$\mathcal T=\sum_{ab}T_{ba}=M-\sum_{aa'}R_{a'a}\le M .$$

The same $\mathcal T$ governs the flow from metal to semiconductor. When all incoming modes of both sides are equally filled, a unitary scattering matrix leaves all outgoing modes equally filled, so $M$ modes' worth of electrons leaves into the semiconductor. Of this, $\sum R_{a'a}$ was reflected there, and the rest, $M-\sum R_{a'a}=\mathcal T$, came from the metal. The two flows cancel below both electrochemical potentials, and the window $eV$ remains. Therefore

$$\frac JV=\frac{2e^2}{h}\frac{\mathcal T}{A}\le\frac{2e^2}{h}\frac{k_F^2}{4\pi},$$

$$\boxed{\;\rho_c\ge\rho_b=\frac{h}{2e^2}\frac{4\pi}{k_F^2}=\frac{2\pi h}{e^2}\,(3\pi^2n)^{-2/3}\;}$$

Equality requires that nothing is reflected, which is possible only if the metal offers at least $M$ modes. The inequality itself does not need that condition.

**Number.** Dividing the resistance quantum by the mode density,

$$\rho_b=\frac{12906\ \Omega}{0.1641\ \mathrm{nm^{-2}}}=7.87\times10^4\ \Omega\,\mathrm{nm^2}=7.87\times10^{-10}\ \Omega\,\mathrm{cm^2},$$

or $0.0787\ \Omega\,\mu\mathrm{m^2}$. This is the asked minimum, about $7.9\times10^{-10}\ \Omega\,\mathrm{cm^2}$, and twice the result of the tempting solution.

A count that uses no formula for $k_F$ supports it. In a periodic cube of side 200 nm, this density fills 400 000 orbitals. Filling them in order of energy and counting the distinct $\mathbf k_\parallel$ up to and including the highest filled level gives 6573 transverse modes and $7.854\times10^{-10}\ \Omega\,\mathrm{cm^2}$. This is 0.15 % below $\rho_b$; in a finite box the number of lattice points in a circle follows its area only up to corrections at the edge.

The density enters as $n^{-2/3}$, because a sphere's cross-section grows more slowly than its volume. Ten times fewer electrons raise the bound by $10^{2/3}=4.64$, to $3.65\times10^{-9}\ \Omega\,\mathrm{cm^2}$; ten times more lower it to $1.69\times10^{-10}\ \Omega\,\mathrm{cm^2}$.

## Solution of (b): what the band can and cannot change

At fixed density the mass is absent from $\rho_b$. A heavier mass lowers the velocity and raises the density of states by the same factor. The derivation used only $v_z=\hbar^{-1}\partial E/\partial k_z$ and a spherical surface, so the band need not be parabolic either. Take a mass of $0.2\,m_0$ at the band edge, with $m_0$ the free-electron mass. The parabolic Fermi energy is

$$E_F=\frac{\hbar^2k_F^2}{2m}=0.393\ \mathrm{eV}.$$

If the band instead obeys $E(1+\alpha E)=\hbar^2k^2/2m$ with $\alpha=0.2\ \mathrm{eV^{-1}}$, the Fermi energy falls to 0.366 eV. Differentiating the one-way current numerically with respect to the Fermi level gives $7.866\times10^{-10}\ \Omega\,\mathrm{cm^2}$ for both bands, and also for a parabolic band of mass $1\,m_0$.

The shape of the Fermi surface does matter. For an ellipsoid with mass $m_l$ along the current and $m_t$ across it, the semi-axes are $k_t\propto\sqrt{m_t}$ and $k_l=k_t\sqrt{m_l/m_t}$. The same density requires the same volume, $k_t^2k_l=k_F^3$, hence

$$k_t^3=k_F^3\left(\frac{m_t}{m_l}\right)^{1/2},\qquad k_t^2=k_F^2\left(\frac{m_t}{m_l}\right)^{1/3}.$$

The modes fill a disc of radius $k_t$, so the bound is multiplied by $(m_l/m_t)^{1/3}$. For $m_l/m_t=1.1$ the factor is 1.032.

**Temperature.** At temperature $T$ each energy is weighted by $-\partial f/\partial E$, where $f$ is the Fermi function. For a parabolic band the number of modes at energy $E$ is proportional to $E$, so

$$\frac1{\rho_b(T)}\propto\int_0^\infty E\left(-\frac{\partial f}{\partial E}\right)dE\simeq\mu ,$$

with $\mu$ the chemical potential above the band edge and an error of order $e^{-\mu/kT}$. Thus $\rho_b(T)/\rho_b(0)=E_F/\mu$. Fixed density determines $\mu$ through the low-temperature expansion

$$\tfrac23E_F^{3/2}=\int_0^\infty\!\sqrt E\,f\,dE\simeq\tfrac23\mu^{3/2}\left[1+\frac{\pi^2}{8}\left(\frac{kT}{\mu}\right)^2\right].$$

Taking the power $2/3$ of both sides turns $\pi^2/8$ into $\pi^2/12$, and to this order

$$\frac{\rho_b(T)}{\rho_b(0)}\simeq1+\frac{\pi^2}{12}\left(\frac{kT}{E_F}\right)^2 .$$

At 300 K, $kT=0.02585$ eV and the factor is 1.0036, in agreement with direct integration. The zero-temperature value can serve at room temperature because $E_F$ is about $15\,kT$. The expansion fails when the density is so low that $E_F$ approaches $kT$.

## Solution of (c): a contact to a scattering layer

The definition in the problem refers to the electrons that arrive at the interface. A resistance measurement on a long sample does something else: it plots total resistance against length and extrapolates to zero length. The two procedures need not agree, even for a perfect contact.

Consider a slab between two perfect contacts, with isotropic elastic scattering inside and current flowing straight across. Measure $x$ in mean free paths $\ell$, let the slab have length $L$ in that unit, and let $g(x,c)$ be the occupation, within the window $eV$, of states with direction cosine $c$. Electrons leave a direction by scattering and re-enter it from the average over all directions:

$$c\,\frac{\partial g}{\partial x}=-g+\phi,\qquad \phi(x)=\frac12\int_{-1}^1 g\,dc .$$

The contacts impose $g(0,c>0)=1$ and $g(L,c<0)=0$. Relative to the incident flux $\int_0^1c\,dc=\tfrac12$, the transmission is

$$T=2\int_{-1}^1 c\,g\,dc .$$

It does not depend on $x$, because the right-hand side of the transport equation integrates to zero over $c$.

Far from both ends, $g=a-b(x-c)$ is a solution: then $\phi=a-bx$, and both sides of the equation equal $-bc$. Its flux gives

$$T=2b\int_{-1}^1c^2dc=\frac{4b}{3}.$$

Close to the contacts $g$ departs from this form. Let the straight line $\phi$, continued outwards, reach 1 at a distance $q$ before the slab and, by symmetry, 0 at a distance $q$ behind it. Then $b(L+2q)=1$, and with $b=3T/4$

$$\frac1T=\frac34L+2s,\qquad s=\frac34q .$$

Modes are uniform in $k_\parallel^2=k_F^2(1-c^2)$, so their number in $dc$ is proportional to $c\,dc$, the same weight as in the incident flux. Hence $T$ is also the transmission probability averaged over the incident modes, and the resistance times area of the slab is $\rho_b/T$. The first term is the ordinary bulk resistance. To confirm this, take the conductivity $\sigma=ne^2\tau/m$ and $\ell=v_F\tau$, with $\tau$ the scattering time:

$$\frac{\ell}{\sigma}=\frac{mv_F}{ne^2}=\frac{3\pi^2\hbar}{e^2k_F^2}=\frac{3\pi h}{2e^2k_F^2}=\frac34\rho_b .$$

What remains for each contact is $s\rho_b$. To find $s$, the transport equation must be solved near the ends. Integrating it along each direction gives $g$ in terms of $\phi$, and averaging over $c$ gives

$$\phi(x)=\tfrac12E_2(x)+\tfrac12\int_0^LE_1(|x-x'|)\,\phi(x')\,dx',$$

with $E_j(u)=\int_0^1c^{\,j-2}e^{-u/c}dc$. Solved on a grid, this yields $1/T=5.5649$ for $L=6$ and $10.0642$ for $L=12$, with grid errors of about 0.001 to 0.002. The slope is $(10.0642-5.5649)/6=0.7499$, close to the derived $3/4$, and

$$s=\tfrac12(10.0642-12\times0.7499)=0.533 .$$

The corresponding $q$ is 0.710 mean free paths. A perfect contact to this layer would therefore be reported as

$$0.533\,\rho_b=4.19\times10^{-10}\ \Omega\,\mathrm{cm^2}.$$

The answer to (c) is no. An extrapolated value somewhat below $7.9\times10^{-10}\ \Omega\,\mathrm{cm^2}$ does not contradict the bound, because it refers to a different voltage drop. The number 0.533 was calculated for isotropic scattering and for flow straight across the slab.

In the opposite limit, $L\to0$, nothing scatters, $T=1$, and the whole structure with its two contacts has resistance times area $\rho_b$. Sharing this equally would assign $\rho_b/2$ to each contact. That equals the number in the tempting solution, but it comes from dividing a correct total between two contacts and does not repair the missing cosine.

For a mobility of $100\ \mathrm{cm^2/Vs}$ the mean free path is $\ell=\hbar k_F\times(\text{mobility})/e=9.45$ nm. One such length of bulk adds $5.90\times10^{-10}\ \Omega\,\mathrm{cm^2}$, so a few nanometres of error in the subtracted length matter at this level. Since $k_F\ell\approx14$ is well above 1, the description by occupations and scattering is reasonable.

## How far a barrier moves the number

The parameters lie in the regime of n-type contact layers in wide-gap radio-frequency transistors; density, mass and mobility are rough typical values, with the density at the heavily doped end. Contact resistivities of $10^{-7}$ to $10^{-6}\ \Omega\,\mathrm{cm^2}$, a rough range for such devices and not a limit, are about 130 to 1300 times the bound. The assumption that real contacts break most strongly is full transmission: a depleted layer usually separates metal and semiconductor, and electrons must tunnel through it.

A simple model gives the size of this effect. Let the barrier top lie $\phi_B$ above the Fermi level. The band edge in the bulk lies $E_F$ below that level, so the band bends by $U_0=\phi_B+E_F$. With full depletion, permittivity $\varepsilon=9\varepsilon_0$ and donor density equal to $n$, Poisson's equation gives a parabola at distance $x$ from the metal:

$$U(x)=U_0\left(1-\frac xW\right)^2,\qquad W=\sqrt{\frac{2\varepsilon U_0}{e^2n}} .$$

The metal has a Fermi energy of 5 eV and mass $m_0$. The wave equation is solved at conserved $\mathbf k_\parallel$, with $\psi$ and $\psi'/m$ continuous. As modes are uniform in $k_\parallel^2$, the bound is divided by the mean transmission

$$\langle T\rangle=\frac1{k_F^2}\int_0^{k_F^2}T\,d(k_\parallel^2).$$

- With flat bands, $\langle T\rangle=0.79$ and $\rho_c=9.9\times10^{-10}\ \Omega\,\mathrm{cm^2}$. The loss is reflection from the mismatch of normal velocities.
- With $\phi_B=0.5$ eV, $U_0=0.893$ eV and $W=2.98$ nm. Then $\langle T\rangle=0.069$ and $\rho_c=1.1\times10^{-8}\ \Omega\,\mathrm{cm^2}$.
- With $\phi_B=1.0$ eV, $W=3.72$ nm, $\langle T\rangle=0.0036$ and $\rho_c=2.2\times10^{-7}\ \Omega\,\mathrm{cm^2}$.

For the 0.5 eV barrier, normal incidence alone has $T=0.20$. The mean is lower because an oblique electron has less energy in its motion along $z$ and meets a higher effective barrier. The model omits the image force, thermally excited electrons, the non-parabolicity of the band and the randomness of the donors. Full depletion also ignores the electrons that remain where the band edge lies below the Fermi level. Their charge makes the barrier thicker and raises the two resistivities, while the image force lowers the barrier and with it the resistivities. Neither effect is calculated here. The field at the metal, $2U_0/eW$, is 6.0 and 7.5 MV/cm, about twice the bulk breakdown field of a material such as GaN. It acts over only 3 to 4 nm, with a total drop well below the gap, but it stretches a description by a constant mass and permittivity. The values therefore indicate sizes and do not predict a particular contact. In this model a barrier of 0.5 to 1 eV costs a factor of about 15 to 280, whereas the bound itself changes by only 0.4 % at room temperature and by 3 % for a 10 % mass anisotropy.

Small voltage is a mild assumption here. At $1\ \mathrm{MA/cm^2}$ an ideal contact drops $10^6\times7.87\times10^{-10}\ \mathrm V=0.79$ mV, about 0.2 % of $E_F/e$. A contact with a barrier drops proportionally more, and for the 1.0 eV case the same current would need about 0.2 V if the response stayed linear, which is no longer small compared with $E_F/e$.

The main values quoted here are collected in the numerical output; most of the others follow from them by simple arithmetic.

## Computed results

```
electron density: 1.0e+20 cm^-3
effective mass: 0.20 m0
relative permittivity: 9.0
mobility: 100 cm2/Vs
model metal Fermi energy: 5.0 eV
Fermi wavenumber: 1.4360 nm^-1
Fermi energy, parabolic: 0.3928 eV
modes per area and spin: 0.1641 nm^-2
conductance quantum 2e^2/h: 7.74809e-05 S
resistance quantum h/2e^2: 12906.40 ohm
ballistic conductance per area: 1.2714e+09 S/cm2
BOUND rho_b: 7.8656e-10 ohm cm2
BOUND rho_b, converted: 0.07866 ohm um2
rho_b at 1e19 cm^-3: 3.651e-09 ohm cm2
rho_b at 1e21 cm^-3: 1.695e-10 ohm cm2
box side for counting: 200 nm
orbitals filled in box: 400000
transverse modes counted: 6573
rho from counting: 7.8542e-10 ohm cm2
rho from current derivative: 7.8656e-10 ohm cm2
same with mass 1 m0: 7.8656e-10 ohm cm2
non-parabolicity: 0.2 1/eV
Fermi energy, non-parabolic: 0.3660 eV
rho, non-parabolic: 7.8656e-10 ohm cm2
mass ratio m_l/m_t: 1.10
rho factor from anisotropy: 1.0323
slab 1/T at 6 free paths: 5.5649
slab 1/T at 12 free paths: 10.0642
bulk slope per free path: 0.7499 rho_b
share of one contact, slab: 0.5328 rho_b
extrapolation length q: 0.71045 free paths
share from 3q/4: 0.5328 rho_b
one contact, diffusive layer: 4.191e-10 ohm cm2
mean free path: 9.45 nm
bulk term of one free path: 5.899e-10 ohm cm2
temperature of use: 300 K
thermal energy kT: 0.02585 eV
rho factor at 300 K: 1.00360
rho factor, expansion: 1.00356
flat band, mean transmission: 0.7927
flat band, rho: 9.922e-10 ohm cm2
barrier 0.5 eV, band bending: 0.893 eV
barrier 0.5 eV, depletion width: 2.98 nm
barrier 0.5 eV, mean transmission: 6.896e-02
barrier 0.5 eV, rho: 1.141e-08 ohm cm2
barrier 1.0 eV, band bending: 1.393 eV
barrier 1.0 eV, depletion width: 3.72 nm
barrier 1.0 eV, mean transmission: 3.566e-03
barrier 1.0 eV, rho: 2.205e-07 ohm cm2
normal incidence, 0.5 eV, slices: 0.20318
normal incidence, 0.5 eV, direct: 0.20318
drop at 1 MA/cm2: 0.7866 mV
```
